**Conductance of a normal metal–superconductor contact with a delta barrier**

A contact between a normal metal N and a superconductor S can carry more current or less current than the same contact in its normal state. The Blonder-Tinkham-Klapwijk (BTK) model expresses the ratio through the energy gap Δ and one barrier parameter. The derivation below matches wave functions at the interface, converts the reflection probabilities into a current, and then adds thermal smearing.

**1. Premises and conventions**

(a) N fills x < 0 and S fills x > 0. The pair potential is a step: zero in N, and a real constant Δ > 0 in S.

(b) The interface barrier is Λ δ(x), where Λ is an energy times a length. Electrons have the same mass m on both sides, but the band bottoms may differ. The Fermi wave numbers are k_N and k_S, and the Fermi velocities are v_N = ħk_N/m and v_S = ħk_S/m.

(c) The excitation energy E > 0 is measured from the Fermi level of S. E and Δ are much smaller than the Fermi kinetic energies. Wave numbers in the matching conditions are therefore replaced by k_N and k_S.

(d) The contact has M transverse modes that do not mix, all with the same parameters. Spin is conserved, and there is no magnetic field.

(e) Particles arrive at the interface with the equilibrium distribution of the side they come from. The voltage V raises electron energies in N by eV, with e > 0. The current I is e times the net electron flow from N to S.

**2. Waves on the two sides**

An excitation has an electron component f and a hole component g. With h the one-electron Hamiltonian measured from the Fermi level, the Bogoliubov-de Gennes equations are

h f + Δ g = E f
Δ f − h g = E g.   (1)

In N, where Δ = 0, electrons and holes are separate. An electron wave exp(ik_N x) moves right. A hole wave exp(ik_N x) moves left, because the sign of h is reversed in the second equation.

In S, a plane wave of wave number q turns h into a number ξ(q). Equations (1) then require E² = ξ² + Δ² and g/f = (E − ξ)/Δ. Define

η = [E − √(E² − Δ²)]/Δ.   (2)

The root ξ = +√(E² − Δ²) gives the vector (1, η). The root ξ = −√(E² − Δ²) gives g/f = 1/η, which is the vector (η, 1).

The group velocity is (ξ/E)(dξ/dq)/ħ. For E > Δ, the waves that leave the interface into S are therefore (1, η) near q = +k_S and (η, 1) near q = −k_S.

For E < Δ, set √(E² − Δ²) = i√(Δ² − E²). Near the Fermi points, ξ = ħv_S(|q| − k_S) for real q, and this relation is continued to complex q. Both waves then decay into S as exp(−κx) with κ = √(Δ² − E²)/(ħv_S). The same pair of vectors thus serves at all energies.

**3. Matching at the interface**

Let an electron of unit amplitude arrive from N. It can return as a hole (amplitude a, Andreev reflection) or as an electron (amplitude b):

x < 0: (1, 0) exp(ik_N x) + b (1, 0) exp(−ik_N x) + a (0, 1) exp(ik_N x)
x > 0: c (1, η) exp(ik_S x) + d (η, 1) exp(−ik_S x).

Here the slow decay for E < Δ is not written, since the matching uses x = 0 and premise (c).

Both components are continuous at x = 0. Integrating (1) across the barrier shows that the slope of each component jumps by 2mΛ/ħ² times its value there. With λ = Λ/ħ, and after division of the slope conditions by im/ħ, the four conditions are

1 + b = c + ηd   (3)
a = ηc + d   (4)
v_S(c − ηd) − v_N(1 − b) = −2iλ(1 + b)   (5)
v_S(ηc − d) − v_N a = −2iλ a.   (6)

Insert (4) into (6) and solve for d:

d = ηc (v_S − v_N + 2iλ)/(v_S + v_N − 2iλ).   (7)

Insert (3) into (5):

c(v_S + v_N + 2iλ) + ηd(v_N − v_S + 2iλ) = 2v_N.   (8)

Define P = (v_S + v_N)² + 4λ² and Q = (v_S − v_N)² + 4λ². Substituting (7) into (8) gives

c = 2v_N(v_S + v_N − 2iλ)/(P − η²Q).   (9)

Equations (4) and (3) then give the two reflection amplitudes:

a = 4v_N v_S η/(P − η²Q)
b = (v_S + v_N − 2iλ)(v_N − v_S − 2iλ)(1 − η²)/(P − η²Q).   (10)

**4. One parameter for barrier and velocity mismatch**

Define the barrier strength and the velocity ratio by

Z = Λ/(ħ√(v_N v_S)),  r = v_N/v_S.

Division of Q by 4v_N v_S gives

Z_eff² = Q/(4v_N v_S) = Z² + (1 − r)²/(4r).   (11)

Since P − Q = 4v_N v_S, it follows that P/(4v_N v_S) = 1 + Z_eff². The squared moduli of the two factors in front of (1 − η²) in b are P and Q. The reflection probabilities A = |a|² and B = |b|² are therefore

A = |η|²/|D|²
B = Z_eff²(1 + Z_eff²)|1 − η²|²/|D|²,  D = 1 + Z_eff²(1 − η²).   (12)

No velocity factors appear, because incident and reflected particles all move in N with speed v_N. The velocities and the barrier enter A and B through Z_eff alone.

In the normal state Δ → 0, so η → 0 and A = 0. The transmission probability is then 1 − B = 1/(1 + Z_eff²).

**5. Explicit probabilities**

Write y = 1 + 2Z_eff², so that 4Z_eff²(1 + Z_eff²) = y² − 1.

Below the gap (E < Δ), set E/Δ = cos φ. Then η = exp(−iφ) has modulus 1, and

D/η = (1 + Z_eff²) exp(iφ) − Z_eff² exp(−iφ) = cos φ + iy sin φ.

Hence

A = 1/(cos²φ + y² sin²φ) = Δ²/[E² + (Δ² − E²)y²].   (13)

Also |1 − η²|² = 4 sin²φ, so B = (y² − 1) sin²φ/(cos²φ + y² sin²φ). The sum A + B equals 1: no particle is transmitted into S as a propagating excitation. Consequently 1 + A − B is twice A.

Above the gap (E > Δ), set s = √(1 − Δ²/E²). Then η² = (1 − s)/(1 + s), (1 − η²)/2 = s/(1 + s) and D = (1 + ys)/(1 + s). Equation (12) becomes

A = (1 − s²)/(1 + ys)²,  B = (y² − 1)s²/(1 + ys)².

The combination needed for the current is

1 + A − B = [(1 + ys)² + 1 − y²s²]/(1 + ys)² = 2/(1 + ys).   (14)

**6. From reflection to current**

Evaluate the current in N, where charge is carried by electrons and holes. Each mode and spin delivers particles at a rate dE/h in the energy interval dE.

An incident electron contributes +1 to the electron flow toward S. Its reflected electron subtracts B. Its reflected hole adds A, because the opposite charge moves in the opposite direction. The total is 1 + A − B.

An incident hole contributes the negative of this. To see that its probabilities are the same, exchange the two components and reverse all wave numbers. The hole problem then becomes (3) to (6) with λ replaced by −λ, while A and B depend on λ².

Let F(E) = 1/[exp(E/k_BT) + 1]. Incident electrons have occupation F(E − eV). A hole of energy E is a missing electron at −E, so incident holes have occupation 1 − F(−E − eV) = F(E + eV). Particles arriving from S have an occupation independent of V. Their contribution cancels in I(V) − I(0), and I(0) = 0 in equilibrium without a magnetic field or phase difference. With the factor 2 for spin,

I = (2eM/h) ∫₀^∞ (1 + A − B)[F(E − eV) − F(E + eV)] dE.   (15)

In the normal state 1 + A − B = 1/(1 + Z_eff²), and the integral of the bracket is eV. Thus the normal conductance is

G_N = 1/R_N = (2e²M/h)/(1 + Z_eff²).   (16)

**7. The BTK conductance at zero temperature**

At T = 0 and V > 0 the bracket in (15) equals 1 for E < eV and 0 above. Differentiation with respect to V gives G = (2e²M/h)(1 + A − B), taken at E = eV. Division by (16) gives g(E) = G/G_N = (1 + Z_eff²)(1 + A − B), or

E = eV < Δ:  g = 2(1 + Z_eff²)Δ²/[E² + (Δ² − E²)(1 + 2Z_eff²)²]   (17)

E = eV > Δ:  g = 2(1 + Z_eff²)/[1 + (1 + 2Z_eff²)√(1 − Δ²/E²)].   (18)

Three consequences follow.

- At V = 0, g = 2(1 + Z_eff²)/(1 + 2Z_eff²)². For Z_eff = 0 this equals 2: each incident electron returns as a hole, and two electron charges enter S.
- At eV = Δ, both expressions give 2(1 + Z_eff²). For Z_eff > 0 the denominator of (17) falls as E rises to Δ, and that of (18) grows beyond Δ. The conductance therefore peaks at the gap.
- For eV ≫ Δ, the square root tends to 1 and g tends to 1.

**8. Thermal smearing**

At T > 0, differentiate (15) and divide by (16):

G(V, T)/G_N = ∫₀^∞ g(E)[K(E − eV) + K(E + eV)] dE
K(u) = 1/[4k_BT cosh²(u/2k_BT)].   (19)

The function g is the one in (17) and (18), with Δ taken at the temperature of the contact. Setting cosh² = 2 shows that K has a full width at half maximum of 4 arcosh(√2) k_BT. Conductance structure is averaged over this energy window.

**9. Excess current without a barrier**

Now let Z = 0 and r = 1, so Z_eff = 0, and write R = R_N. From (15) and (16),

I − V/R = (1/eR) ∫₀^∞ [g(E) − 1][F(E − eV) − F(E + eV)] dE.

As V → ∞ at fixed temperature, the Fermi bracket tends to 1 at each E and never exceeds 1. Because g − 1 is integrable, the limit may be taken inside the integral.

Below the gap g − 1 = 1, which contributes Δ. Above the gap g − 1 = (1 − s)/(1 + s) = η². With E = Δ cosh t one has η = exp(−t), and the contribution is

Δ ∫₀^∞ exp(−2t) sinh t dt = (Δ/2)(1 − 1/3) = Δ/3.

The current at high voltage therefore runs parallel to Ohm's law, displaced upward by

I_exc = 4Δ/(3eR).   (20)

The result holds at any temperature at which S has the gap Δ.

**10. Illustration: a model Ag/Pb contact**

Take a model contact at 1.5 K in which Ag is assigned the role of N and Pb the role of S. The following parameters are assumed: gap Δ = 1.3 meV at this temperature, barrier strength Z = 0.3, velocity ratio r = 1.5, and normal resistance R_N = 10 Ω. The results belong to this model.

Step 1: effective barrier. Equation (11) gives Z_eff² = 0.132, hence Z_eff = 0.363. The normal transmission probability is 1/(1 + Z_eff²) = 0.884. From (16), the assumed resistance corresponds to about M = 1460 modes.

Step 2: thermal window. The thermal energy is k_BT = 0.129 meV, or 0.0994 Δ. The full width of K is 0.456 meV.

Step 3: conductance. Equations (17) and (18) give the middle column below. Numerical integration of (19) gives the right column. The same Δ is used in both, so the difference is due to smearing alone.

| eV/Δ | G/G_N without smearing | G/G_N at 1.5 K |
|---|---|---|
| 0 | 1.42 | 1.44 |
| 1/2 | 1.56 | 1.59 |
| 1 | 2.26 | 1.75 |
| 2 | 1.08 | 1.08 |

Smearing raises the zero-bias value and lowers the value at eV = Δ, so the contrast between the two shrinks. At zero bias the differential resistance is R_N/(G/G_N) = 6.96 Ω, which is below R_N.

Step 4: excess current. A second model contact with the same Δ and R_N but with Z = 0 and r = 1 has, by (20), I_exc = 1.73 × 10⁻⁴ A.